# Built-in voltage from the parallel capacitance of a resistive Schottky diode: a program that tests the result

```python
"""Parallel capacitance of a leakage-free Schottky diode with series resistance.
Result under test: Cp = C/(1+u), u = (w r C)^2, and a straight line fitted to
1/Cp^2 against bias V gives a built-in voltage too high by, to leading order,
    dV = q eps N A^2 w^2 r^2.
C junction capacitance, r series resistance, w angular frequency, N donor density,
A junction area, eps permittivity, Vbi built-in voltage, V bias (forward positive).
All internal quantities are in SI units."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
T = 300.0
VT = kB * T / q
eps_r = 9.5
eps = eps_r * const.epsilon_0
mass = 0.2 * m0

# Example: quasi-vertical GaN diode, rough typical parameters
N, Vbi, f = 3e22, 0.80, 2e6
side = 500e-6
A = side**2
squares = 3.0
N_buried, mu_buried, t_buried = 3e24, 0.02, 2e-6
mu_drift, t_drift = 0.08, 2e-6
rho_c, contact_length = 1e-9, 100e-6      # ohm m^2, m
L_lead = 100e-9
w = 2 * np.pi * f
R_sheet = 1 / (q * N_buried * mu_buried * t_buried)
R_strip = squares * R_sheet
r = R_strip + R_sheet / 3


def junction_C(V, dop=N, area=A, vb=Vbi):
    return area * np.sqrt(q * eps * dop / (2 * (vb - V - VT)))


def parallel_C(Z, omega):
    return (1 / Z).imag / omega


def lumped_Z(V, omega, res):
    return res + 1 / (1j * omega * junction_C(V))


def extract(V, C, area=A):
    """Built-in voltage and doping from a least-squares line."""
    slope, icpt = np.polyfit(V, 1e-18 / C**2, 1)
    return -icpt / slope + VT, -2e-18 / (q * eps * area**2 * slope)


def leading_error(omega, res, dop=N, area=A):
    return q * eps * dop * (area * omega * res)**2


# Junction law from the space charge integrated over potential
def poisson_charge(phi):
    integral = quad(lambda p: q * N * (1 - np.exp(-p / VT)), 0, phi,
                    epsabs=0, epsrel=1e-12, limit=200)[0]
    return A * np.sqrt(2 * eps * integral)


for V in (0.0, -1.0, -5.0):
    h = 1e-3
    C_num = (poisson_charge(Vbi - V + h) - poisson_charge(Vbi - V - h)) / (2 * h)
    assert abs(C_num / junction_C(V) - 1) < 1e-5  # finite-difference error

# Parallel reading, dissipation factor and its use as a correction
bias = np.linspace(-5, 0, 21)
C = junction_C(bias)
Y = 1 / lumped_Z(bias, w, r)
Cp, Gp = Y.imag / w, Y.real
u = (w * r * C)**2
D = Gp / (w * Cp)
assert np.allclose(Cp, C / (1 + u), rtol=1e-12, atol=0)
assert np.allclose(Gp, w**2 * r * C**2 / (1 + u), rtol=1e-12, atol=0)
assert np.allclose(D, w * r * C, rtol=1e-12, atol=0)
C_corrected = Cp * (1 + D**2)
V_fit, N_fit = extract(bias, Cp)
V_corr, N_corr = extract(bias, C_corrected)
C_series = -1 / (w * lumped_Z(bias, w, r).imag)
assert abs(V_corr - Vbi) < 1e-9 and abs(N_corr / N - 1) < 1e-9
assert abs(extract(bias, C_series)[0] - Vbi) < 1e-9

# The fitted error approaches the leading-order law, remainder going as w^2
remainder = []
for divisor in (10, 20):
    wd = w / divisor
    err = extract(bias, parallel_C(lumped_Z(bias, wd, r), wd))[0] - Vbi
    remainder.append(err / leading_error(wd, r) - 1)
assert 0 < remainder[0] < 2e-3
assert abs(remainder[0] / remainder[1] - 4) < 0.04

# Tangent and two-point lines computed from circuit readings
def inverse_square(V, res=r):
    return 1 / parallel_C(lumped_Z(V, w, res), w)**2


true_slope = -2 / (q * eps * N * A**2)
dV = leading_error(w, r)
for V in (0.0, -1.0, -4.0):
    h = 1e-4
    slope = (inverse_square(V + h) - inverse_square(V - h)) / (2 * h)
    error = V - inverse_square(V) / slope + VT - Vbi
    uv = (w * r * junction_C(V))**2
    assert abs(error / (dV / (1 - uv)) - 1) < 1e-5
    assert abs(slope / true_slope - (1 - uv**2)) < 1e-6
pair = np.array([-4.0, -0.5])
u1, u2 = (w * r * junction_C(pair))**2
pair_error = extract(pair, parallel_C(lumped_Z(pair, w, r), w))[0] - Vbi
assert abs(pair_error / (dV * (1 + (u1 + u2) / 2) / (1 - u1 * u2)) - 1) < 1e-8
r_large = 2 / (w * junction_C(0.0))
assert inverse_square(1e-3, r_large) > inverse_square(-1e-3, r_large)

# Bounds on the least-squares error for random diodes and bias sets
rng = np.random.default_rng(4)
for _ in range(300):
    dop, area = 10**rng.uniform(21, 23), 10**rng.uniform(-9, -6)
    vb, om = rng.uniform(0.4, 1.5), 10**rng.uniform(5, 8)
    Vs = -np.sort(rng.uniform(0, 8, rng.integers(3, 30)))
    Cs = junction_C(Vs, dop, area, vb)
    umax = rng.uniform(0.02, 0.9)
    res = np.sqrt(umax) / (om * Cs.max())
    reading = parallel_C(res + 1 / (1j * om * Cs), om)
    scale = 1e-9 / Cs.max()                     # keeps the fit well scaled
    error = extract(Vs, reading * scale, area * scale)[0] - vb
    lead = leading_error(om, res, dop, area)
    assert lead * (1 - 1e-8) < error < lead / (1 - umax) * (1 + 1e-8)

# Extrapolation from two frequencies
w1 = w / 2
V_half = extract(bias, parallel_C(lumped_Z(bias, w1, r), w1))[0]
V_extrap = (w**2 * V_half - w1**2 * V_fit) / (w**2 - w1**2)
assert abs(V_extrap - Vbi) < abs(V_half - Vbi) < abs(V_fit - Vbi)


# Resistive sheet with distributed admittance to the other electrode
def line_Z(R, admittance):
    x = np.sqrt(R * admittance)
    return R / (x * np.tanh(x))


def ladder_Z(R, admittance, n=400):
    half, y = R / (2 * n), admittance / n
    Z = half + 1 / y
    for _ in range(n - 1):
        Z = half + 1 / (y + 1 / (half + Z))
    return Z


Y0 = 1j * w * junction_C(0.0)
Z_line, Z_ladder = line_Z(R_sheet, Y0), ladder_Z(R_sheet, Y0)
assert abs(Z_line.real / Z_ladder.real - 1) < 1e-4
assert abs(Z_line.imag / Z_ladder.imag - 1) < 1e-5
assert abs(Z_line.real / (R_sheet / 3) - 1) < 1e-3
Y_contact = side * contact_length / rho_c
R_contact_sheet = R_sheet * contact_length / side
R_contact = line_Z(R_contact_sheet, Y_contact)
assert abs(R_contact / ladder_Z(R_contact_sheet, Y_contact, 4000) - 1) < 1e-3


# Leakage estimated from the planar field under the pad, without the pad rim:
# thermionic emission, image lowering, thermally assisted tunnelling
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
barrier = Vbi + VT * np.log(Nc / N)
richardson = 4 * np.pi * q * mass * kB**2 / const.h**3


def field(V):
    return np.sqrt(2 * q * N * (Vbi - V - VT) / eps)


def lowering(F):
    return np.sqrt(q * F / (4 * np.pi * eps))


def tunnel_exponent(F):
    return (q * hbar * F)**2 / (24 * mass * (kB * T)**3)


def current(V):
    F = field(V)
    expo = (lowering(F) - barrier) / VT + tunnel_exponent(F)
    return A * richardson * T**2 * np.exp(expo) * np.expm1(V / VT)


def leakage_G(V, h=1e-4):
    return (current(V + h) - current(V - h)) / (2 * h)


F5 = field(-5.0)
best = minimize_scalar(lambda x: F5 * x * 1e-9 + q / (16 * np.pi * eps * x * 1e-9),
                       bounds=(0.05, 50), method="bounded")
assert abs(best.fun / lowering(F5) - 1) < 1e-6

# Dimensionless integral of the momentum across a triangular barrier
barrier_shape = quad(lambda z: np.sqrt(1 - z), 0, 1, epsabs=0, epsrel=1e-9)[0]


def tunnel_weight(s):
    E = s * kB * T                              # depth below barrier top
    path = E / (q * F5)
    action = np.sqrt(2 * mass * E) * path * barrier_shape
    return s - 2 * action / hbar


best = minimize_scalar(lambda s: -tunnel_weight(s), bounds=(1e-3, 30),
                       method="bounded")
assert abs(-best.fun / tunnel_exponent(F5) - 1) < 1e-5


# Circuit with six neglected effects switched on. The edge capacitance is an
# order-of-magnitude estimate, permittivity times perimeter, and the undepleted
# drift layer counts only through its vertical resistance.
def full_Z(V, effects):
    Cj = junction_C(V)
    Yj = 1j * w * (Cj + (eps * 4 * side if "edge" in effects else 0))
    if "leakage" in effects:
        Yj = Yj + leakage_G(V)
    Z = R_strip + (line_Z(R_sheet, Yj) if "distributed pad" in effects
                   else R_sheet / 3 + 1 / Yj)
    if "ohmic contact" in effects:
        Z = Z + R_contact
    if "lead inductance" in effects:
        Z = Z + 1j * w * L_lead
    if "undepleted drift" in effects:
        Z = Z + (t_drift - eps * A / Cj) / (q * mu_drift * N * A)
    return Z


names = ["distributed pad", "ohmic contact", "lead inductance",
         "undepleted drift", "edge", "leakage"]
assert eps * A / junction_C(-5.0) < t_drift
shifts = {n: extract(bias, parallel_C(full_Z(bias, [n]), w))[0] - V_fit
          for n in names}
V_all = extract(bias, parallel_C(full_Z(bias, names), w))[0]
assert abs(V_all - V_fit) < 0.5 * (V_fit - Vbi)
assert V_all > Vbi

print(f"Temperature {T:.0f} K, kT/q = {VT*1e3:.2f} mV, eps_r = {eps_r}")
print(f"Drift donors {N*1e-6:.1e} cm^-3, true Vbi = {Vbi:.3f} V")
print(f"Pad side {side*1e6:.0f} um, area {A*1e4:.2e} cm^2")
print(f"Frequency {f/1e6:.1f} MHz, omega = {w:.4e} rad/s")
print(f"Buried layer: {N_buried*1e-6:.1e} cm^-3, {mu_buried*1e4:.0f} cm^2/Vs,"
      f" {t_buried*1e6:.1f} um")
print(f"Sheet resistance {R_sheet:.2f} ohm/square, strip {squares:.0f} squares")
print(f"Strip {R_strip:.2f} ohm, pad third {R_sheet/3:.2f} ohm, r = {r:.2f} ohm")
print("V (V) | C (pF) | Cp (pF) | 1/C^2 (nF^-2) | 1/Cp^2 (nF^-2) | u")
for V in (0.0, -1.0, -2.0, -5.0):
    c, cp = junction_C(V), parallel_C(lumped_Z(V, w, r), w)
    print(f"{V:5.1f} | {c*1e12:.2f} | {cp*1e12:.2f} | {1e-18/c**2:.2f} | "
          f"{1e-18/cp**2:.2f} | {(w*r*c)**2:.5f}")
print(f"Constant offset 2 w^2 r^2 = {2*(w*r)**2*1e-18:.3f} nF^-2")
print(f"True slope magnitude = {-true_slope*1e-18:.3f} nF^-2/V")
print(f"Leading-order error dV = {dV*1e3:.2f} mV")
print(f"Upper bound dV/(1-u_max) = {dV/(1-u.max())*1e3:.2f} mV")
print(f"Fit of {len(bias)} points, {bias[0]:.0f} to {bias[-1]:.0f} V:"
      f" Vbi = {V_fit:.4f} V")
print(f"Error of fit = {(V_fit-Vbi)*1e3:.2f} mV")
print(f"Apparent doping = {N_fit*1e-6:.4e} cm^-3, excess {(N_fit/N-1)*100:.3f} %")
print(f"D at 0 V = {D[-1]:.4f}; Vbi after D correction = {V_corr:.4f} V")
print(f"Vbi fitted at {f/2e6:.1f} MHz = {V_half:.4f} V")
print(f"Vbi extrapolated from two frequencies = {V_extrap:.4f} V")
print(f"Frequency where u = 1 at 0 V: {1/(2*np.pi*r*junction_C(0.0))/1e6:.2f} MHz")
print(f"Effective mass {mass/m0:.2f} m0, Nc = {Nc*1e-6:.2e} cm^-3,"
      f" N/Nc = {N/Nc:.4f}")
print(f"Barrier height from true Vbi = {barrier:.3f} eV")
print(f"At -5 V: surface field {F5*1e-8:.3f} MV/cm,"
      f" depletion width {eps*A/junction_C(-5.0)*1e6:.3f} um")
print(f"At -5 V: image lowering {lowering(F5)*1e3:.1f} meV,"
      f" tunnelling factor {np.exp(tunnel_exponent(F5)):.2f}")
print(f"Largest leakage G/(wC) = {np.max(leakage_G(bias)/(w*C)):.1e}")
print(f"Contact: {rho_c*1e4:.0e} ohm cm^2, length {contact_length*1e6:.0f} um,"
      f" resistance {R_contact:.3f} ohm")
print(f"Lead inductance {L_lead*1e9:.0f} nH,"
      f" edge capacitance {eps*4*side*1e12:.3f} pF")
print(f"Drift layer: {t_drift*1e6:.1f} um, {mu_drift*1e4:.0f} cm^2/Vs")
for name in names:
    print(f"Change of fitted Vbi, {name}: {shifts[name]*1e3:+.2g} mV")
print(f"These six effects together: {(V_all-V_fit)*1e3:+.2f} mV,"
      f" fitted Vbi = {V_all:.4f} V")
print("OK")
```

Running it gives:

```
Temperature 300 K, kT/q = 25.85 mV, eps_r = 9.5
Drift donors 3.0e+16 cm^-3, true Vbi = 0.800 V
Pad side 500 um, area 2.50e-03 cm^2
Frequency 2.0 MHz, omega = 1.2566e+07 rad/s
Buried layer: 3.0e+18 cm^-3, 200 cm^2/Vs, 2.0 um
Sheet resistance 52.01 ohm/square, strip 3 squares
Strip 156.04 ohm, pad third 17.34 ohm, r = 173.38 ohm
V (V) | C (pF) | Cp (pF) | 1/C^2 (nF^-2) | 1/Cp^2 (nF^-2) | u
  0.0 | 127.75 | 118.57 | 61.27 | 71.13 | 0.07747
 -1.0 | 84.39 | 81.63 | 140.42 | 150.08 | 0.03380
 -2.0 | 67.49 | 66.06 | 219.57 | 229.17 | 0.02162
 -5.0 | 46.78 | 46.30 | 457.02 | 466.56 | 0.01039
Constant offset 2 w^2 r^2 = 9.493 nF^-2
True slope magnitude = 79.149 nF^-2/V
Leading-order error dV = 119.94 mV
Upper bound dV/(1-u_max) = 130.02 mV
Fit of 21 points, -5 to 0 V: Vbi = 0.9234 V
Error of fit = 123.44 mV
Apparent doping = 3.0018e+16 cm^-3, excess 0.059 %
D at 0 V = 0.2783; Vbi after D correction = 0.8000 V
Vbi fitted at 1.0 MHz = 0.8302 V
Vbi extrapolated from two frequencies = 0.7991 V
Frequency where u = 1 at 0 V: 7.19 MHz
Effective mass 0.20 m0, Nc = 2.24e+18 cm^-3, N/Nc = 0.0134
Barrier height from true Vbi = 0.912 eV
At -5 V: surface field 0.257 MV/cm, depletion width 0.450 um
At -5 V: image lowering 62.4 meV, tunnelling factor 1.83
Largest leakage G/(wC) = 3.0e-07
Contact: 1e-05 ohm cm^2, length 100 um, resistance 0.456 ohm
Lead inductance 100 nH, edge capacitance 0.168 pF
Drift layer: 2.0 um, 800 cm^2/Vs
Change of fitted Vbi, distributed pad: +0.24 mV
Change of fitted Vbi, ohmic contact: +0.67 mV
Change of fitted Vbi, lead inductance: -2.7 mV
Change of fitted Vbi, undepleted drift: +0.028 mV
Change of fitted Vbi, edge: +7.9 mV
Change of fitted Vbi, leakage: +5.4e-05 mV
These six effects together: +6.19 mV, fitted Vbi = 0.9296 V
OK
```
